\section*{Bound-electron $g$ factors from the mass dependence of Dirac energy levels, part 2}

The claim under discussion is that the $g$ factor of an electron bound in a central potential follows from the mass dependence of its energy level. The questioner doubts it, since a magnetic moment probes the shape of the wave function. With $\hbar=c=1$,
\begin{equation}
H=\boldsymbol\alpha\cdot\mathbf p+\beta m+V(r),\qquad
\boldsymbol\alpha=\begin{pmatrix}0&\boldsymbol\sigma\\ \boldsymbol\sigma&0\end{pmatrix},\qquad
\beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.
\label{eq:H}
\end{equation}
Here $V(r)$ is static and local and multiplies the unit matrix. For a level with energy $E$ (rest mass included) the claim, with $V(r)$ held fixed in the derivative, is
\begin{equation}
g=-\frac{\kappa}{2j(j+1)}\left(1-2\kappa\,\frac{\partial E}{\partial m}\right).
\label{eq:theorem}
\end{equation}
The Dirac quantum number is $\kappa=-(l+1)$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$, so
\begin{equation}
j(j+1)=\kappa^2-\tfrac14 .
\label{eq:jj}
\end{equation}
A weak field $B$ along $z$ shifts the level by $g\mu_BBm_j$, with $\mu_B=|e|/2m$ and $m_j$ the eigenvalue of $J_z$, which gives
\begin{equation}
g=\frac{m}{m_j}\,\bigl\langle(\mathbf r\times\boldsymbol\alpha)_z\bigr\rangle .
\label{eq:gdef}
\end{equation}
This assumes no degeneracy with a level of the same parity and different $j$; the states $\pm\kappa$ have opposite parity. With normalised spinor harmonics $\Omega_{\kappa m_j}$ and real $G$, $F$,
\begin{equation}
\psi=\frac1r\begin{pmatrix}G(r)\,\Omega_{\kappa m_j}\\ iF(r)\,\Omega_{-\kappa m_j}\end{pmatrix},
\qquad \int_0^\infty(G^2+F^2)\,dr=1 ,
\label{eq:ansatz}
\end{equation}
\begin{align}
G'+\frac{\kappa}{r}G&=(E-V+m)\,F,\label{eq:radG}\\
F'-\frac{\kappa}{r}F&=-(E-V-m)\,G.\label{eq:radF}
\end{align}
The projection theorem for a vector operator $\mathbf W$, $\langle W_z\rangle=m_j\langle\mathbf W\cdot\mathbf J\rangle/[j(j+1)]$ with $\mathbf J=\mathbf L+\tfrac12\boldsymbol\sigma$, was proved, and $\boldsymbol\sigma\cdot\mathbf J=\tfrac12-\kappa$ on $\Omega_\kappa$. The angular integration then gave
\begin{equation}
g=\frac{\kappa}{j(j+1)}\;2m\int_0^\infty rGF\,dr .
\label{eq:gI}
\end{equation}
In the Coulomb potential energy $V=-Z\alpha/r$ below, $Z$ is the nuclear charge number and $\alpha$ the fine-structure constant.

\section{The radial identity and the mass derivative}

\paragraph{Q.} That confirms my doubt. Equation \eqref{eq:gI} holds a first moment in $r$ of the product $GF$, which surely depends on the details of the potential.

\paragraph{A.} It depends on them through one other integral only. Multiply \eqref{eq:radG} by $G$ and \eqref{eq:radF} by $F$ and add:
\begin{equation}
GG'+FF'+\frac{\kappa}{r}(G^2-F^2)=\bigl[(E-V+m)-(E-V-m)\bigr]GF=2m\,GF .
\label{eq:cancel}
\end{equation}
The combination $E-V$ enters the two equations with opposite signs and cancels at every $r$. Multiply by $r$ and integrate. The first two terms are $\tfrac12 r\,(G^2+F^2)'$, and by parts
\begin{equation}
\int_0^\infty \tfrac12\, r\,(G^2+F^2)'\,dr=\tfrac12\Bigl[r(G^2+F^2)\Bigr]_0^\infty-\tfrac12\int_0^\infty(G^2+F^2)\,dr=-\tfrac12 .
\end{equation}
The boundary term is assumed to vanish. It does at infinity for a state with $|E|<m$ in a potential that tends to zero, where the functions fall exponentially. It does at the origin whenever $G$ and $F$ behave as $r^\gamma$ with $\gamma>-\tfrac12$, which covers bounded potentials and the point Coulomb field treated below. The expectation value of $\beta$ in the state \eqref{eq:ansatz} is $\langle\beta\rangle=\int(G^2-F^2)\,dr$, so
\begin{equation}
2m\int_0^\infty rGF\,dr=\kappa\langle\beta\rangle-\tfrac12 .
\label{eq:radid}
\end{equation}

The last link is the Hellmann--Feynman theorem. For fixed $\kappa$ and $m_j$ only one solution of the radial equations is acceptable at the origin, so the level is non-degenerate in its sector and $E(m)$, $\psi(m)$ vary smoothly. Differentiate $E=\langle\psi|H|\psi\rangle$ at fixed $V(r)$. With $H\psi=E\psi$ and $H$ Hermitian,
\begin{equation}
\frac{\partial E}{\partial m}=E\,\frac{\partial}{\partial m}\langle\psi|\psi\rangle+\Bigl\langle\frac{\partial H}{\partial m}\Bigr\rangle=\langle\beta\rangle ,
\label{eq:HF}
\end{equation}
because the norm stays equal to one and $\partial H/\partial m=\beta$. Equations \eqref{eq:gI}, \eqref{eq:radid} and \eqref{eq:HF} together give
\begin{equation}
g=\frac{\kappa}{j(j+1)}\Bigl(\kappa\,\frac{\partial E}{\partial m}-\frac12\Bigr),
\label{eq:theorem2}
\end{equation}
and taking out the factor $-\tfrac12$ from the bracket turns this into \eqref{eq:theorem}. No expansion in $V$ was made and the sign of $E$ was never used. Your objection is answered by noting that the slope $\partial E/\partial m$ is itself a property of the wave function, the weight of the upper component minus that of the lower.

\paragraph{Q.} Does this reduce to anything I can check by other means?

\paragraph{A.} It does in the nonrelativistic limit of an electron level: $E$ close to $+m$, $\langle p^2\rangle\ll m^2$, and a potential that is weak compared with $m$ over nearly all of the wave function. The condition on $E$ matters, because a weak repulsive $V$ can bind equally slow states near $E=-m$. In those the lower component dominates and $\langle\beta\rangle\to-1$, so the limit below does not apply to them. A small binding energy alone is not enough, since a level with $l\ge1$ in a deep well of short range can lie just below $E=m$ and still be localised with a large momentum. In the nonrelativistic limit $F$ is small, $\langle\beta\rangle\to1$, and with \eqref{eq:jj}
\begin{equation}
g\to\frac{\kappa(\kappa-\tfrac12)}{(\kappa-\tfrac12)(\kappa+\tfrac12)}=\frac{2\kappa}{2\kappa+1}\equiv g_L .
\label{eq:lande}
\end{equation}
The nonrelativistic Zeeman operator is $\mu_BB(L_z+\sigma_z)=\mu_BB(J_z+\tfrac12\sigma_z)$. The projection theorem with $\boldsymbol\sigma\cdot\mathbf J=\tfrac12-\kappa$ gives for it
\begin{equation}
1+\frac{\tfrac12-\kappa}{2(\kappa-\tfrac12)(\kappa+\tfrac12)}=1-\frac1{2\kappa+1}=\frac{2\kappa}{2\kappa+1},
\end{equation}
the same number. So $g_L$ is the Land\'e factor for a spin $g$ factor of exactly two: $2,\ \tfrac23,\ \tfrac43,\ \tfrac45,\ \tfrac65$ for $\kappa=-1,1,-2,2,-3$.

There is also an exact statement. Normalisation gives $\langle\beta\rangle=1-2\int F^2dr$, so
\begin{equation}
g=g_L-\frac{2\kappa^2}{j(j+1)}\int_0^\infty F^2\,dr .
\label{eq:below}
\end{equation}
For every Hamiltonian of the form \eqref{eq:H}, binding lowers $g$ below the Land\'e value, in proportion to the weight of the lower component. For the slow levels near $E=m$ described above, the energy to leading order in $v/c$ is $m+\langle p^2/2m+V\rangle$ with Schr\"odinger wave functions, the same Hellmann--Feynman argument gives $\partial E/\partial m\simeq1-\langle p^2\rangle/2m^2$, and
\begin{equation}
g\simeq g_L-\frac{\kappa^2}{2j(j+1)}\frac{\langle p^2\rangle}{m^2}.
\end{equation}
At this order the reduction is proportional to the mean square velocity $\langle p^2\rangle/m^2$.

\section{Where the formula fails}

\paragraph{Q.} You excluded a potential that multiplies $\beta$. It is central and local too. Which step breaks?

\paragraph{A.} The cancellation \eqref{eq:cancel}. Let $H=\boldsymbol\alpha\cdot\mathbf p+\beta[m+S(r)]+V(r)$ with a Lorentz-scalar potential $S$. The radial equations hold with $m\to m+S(r)$. Equations \eqref{eq:gdef} and \eqref{eq:gI} are untouched, their $m$ being the one in $\mu_B$, and \eqref{eq:HF} is untouched. But the right side of \eqref{eq:cancel} becomes $2(m+S)GF$, so that $2m\int rGF\,dr=\kappa\langle\beta\rangle-\tfrac12-2\int S\,rGF\,dr$ and
\begin{equation}
g=\frac{\kappa}{j(j+1)}\Bigl(\kappa\frac{\partial E}{\partial m}-\frac12\Bigr)-\frac{2\kappa}{j(j+1)}\int_0^\infty S\,rGF\,dr .
\label{eq:scalar}
\end{equation}
A constant $S$ shows the meaning. Then $(m+S)$ comes out of the integral and $g$ is the first term of \eqref{eq:scalar} times $m/(m+S)$: the particle has mass $m+S$ and its moment scales as the inverse of that mass, while $\mu_B$ is still defined with $m$. As a model, take $V=-0.5\,m\,e^{-r^2/36}$ and $S=-0.4\,m\,e^{-r^2/36}$ with $r$ in units of $\hbar/mc$ and both functions frozen when the mass is varied. A numerical solution for the lowest $\kappa=-1$ level gives $E=0.4495871\,mc^2$ and $\partial E/\partial m=0.8115183$. Formula \eqref{eq:theorem} would give $\tfrac23(1+2\times0.8115183)=1.748691$. The defining matrix element gives $2.388939$, and the difference is the last term of \eqref{eq:scalar}, computed separately as $0.640248$. This $g$ exceeds $g_L=2$, which \eqref{eq:below} forbids when $S=0$.

The cancellation also needs $V$ to be a multiplication by a function of $r$. A nonlocal potential, such as Hartree--Fock exchange, is outside the proof. So is an anomalous magnetic moment, which adds its own coupling to $\mathbf B$.

\paragraph{Q.} And why the insistence on a partial derivative? On dimensional grounds I would say that $E$ is proportional to $m$, so that $\partial E/\partial m=E/m$.

\paragraph{A.} That cannot hold in general, since adding a constant to $V$ shifts $E$ and changes neither the wave function nor $g$. The dimensional argument works only if $V$ contains no scale. Embed a given potential in the family $V_R(r)=v(r/R)/R$, with $v$ a dimensionless function and $R$ a length. Divide \eqref{eq:radG} and \eqref{eq:radF} by $m$ and use $x=mr$. The equations then contain $E/m$, $\kappa/x$ and $V/m=v(x/mR)/(mR)$, so $m$ and $R$ enter only as the product $mR$, and $E=m\,f(mR)$. Differentiating, $m\,\partial E/\partial m=mf+m^2Rf'$ and $R\,\partial E/\partial R=m^2Rf'$. Also $R\,\partial V_R/\partial R=-v/R-(r/R^2)v'=-(V+rV')$, and the Hellmann--Feynman argument applied to $R$ gives $R\,\partial E/\partial R=-\langle V+rV'\rangle$. Hence
\begin{equation}
m\frac{\partial E}{\partial m}=E+R\frac{\partial E}{\partial R}=E-\langle V+rV'\rangle ,
\label{eq:virial}
\end{equation}
which is the virial theorem for the Dirac equation. The combination $V+rV'=(rV)'$ vanishes everywhere only for $V\propto1/r$.

Take the screened potential $V=-a\,e^{-\mu r}/r$ with $a=0.6$ and $\mu=0.02$ in units of $mc/\hbar$. Here $(rV)'=a\mu\,e^{-\mu r}$, so $E/m-\partial E/\partial m$ lies between $0$ and $a\mu/m=0.012$. The computed lowest $s_{1/2}$ level has $E/m=0.8117450$ and $\partial E/\partial m=0.8002502$, a difference of $0.0115$, inside that range. The theorem gives $\tfrac23(1+2\times0.8002502)=1.733667$, equal to the value of the defining matrix element. If instead $\mu$ is tied to the mass, $\mu=0.02\,m$, then $V/m$ is a fixed function of $x$, $E$ is proportional to $m$, and the total derivative comes out as $0.8117450=E/m$. Used in \eqref{eq:theorem} it gives $1.748993$, too large by $0.0153$, or $0.9\%$ of the true $g$. The state is the same in both readings and has one $g$ factor. Only the $m$ that multiplies $\beta$ generates $\langle\beta\rangle$. The same care applies to the Uehling potential, whose range is set by the mass of the particle in the vacuum-polarisation loop: that mass is to be held fixed.

\section{The Coulomb field}

\paragraph{Q.} For $V=-Z\alpha/r$, Eq.~\eqref{eq:virial} gives $\partial E/\partial m=E/m$ and all I need is the spectrum. Derive it, for every $n$ and $\kappa$.

\paragraph{A.} For large $r$ the equations reduce to $G'=(m+E)F$ and $F'=(m-E)G$, so $G''=\lambda^2G$ with $\lambda=\sqrt{m^2-E^2}$. Write
\begin{equation}
G=e^{-\lambda r}\sum_{k\ge0}a_kr^{\gamma+k},\qquad F=e^{-\lambda r}\sum_{k\ge0}b_kr^{\gamma+k}.
\end{equation}
Then $G'=e^{-\lambda r}\sum_k a_k[(\gamma+k)r^{\gamma+k-1}-\lambda r^{\gamma+k}]$ and likewise for $F$. The coefficients of $r^{\gamma+k-1}$ in \eqref{eq:radG} and \eqref{eq:radF}, with $a_{-1}=b_{-1}=0$, give
\begin{align}
(\gamma+k+\kappa)\,a_k-Z\alpha\, b_k&=\lambda a_{k-1}+(m+E)\,b_{k-1},\label{eq:rec1}\\
Z\alpha\, a_k+(\gamma+k-\kappa)\,b_k&=(m-E)\,a_{k-1}+\lambda b_{k-1}.\label{eq:rec2}
\end{align}
At $k=0$ the system is homogeneous and its determinant $\gamma^2-\kappa^2+(Z\alpha)^2$ must vanish, so $\gamma^2=\kappa^2-(Z\alpha)^2$. A real and nonzero $\gamma$ requires $Z\alpha<|\kappa|$, which is assumed from here on. We take the positive root,
\begin{equation}
\gamma=\sqrt{\kappa^2-(Z\alpha)^2}.
\end{equation}
The negative root gives a density $r^{-2\gamma}$ that is not integrable for $\gamma\ge\tfrac12$. For $\gamma<\tfrac12$ it is integrable, but $\langle V\rangle\propto\int r^{-2\gamma-1}dr$ diverges, and it is rejected on that ground. From \eqref{eq:rec1} at $k=0$ we may choose $a_0=Z\alpha$, $b_0=\gamma+\kappa$.

Define $s_k=\lambda a_k+(m+E)b_k$. The right side of \eqref{eq:rec1} is $s_{k-1}$. The right side of \eqref{eq:rec2} is $\lambda s_{k-1}/(m+E)$, because $\lambda^2/(m+E)=m-E$. For $k\ge1$ the determinant is $(\gamma+k)^2-\kappa^2+(Z\alpha)^2=k(k+2\gamma)>0$, and Cramer's rule gives
\begin{align}
a_k&=\frac{s_{k-1}}{k(k+2\gamma)}\Bigl[\gamma+k-\kappa+\frac{Z\alpha\,\lambda}{m+E}\Bigr],\\
b_k&=\frac{s_{k-1}}{k(k+2\gamma)}\Bigl[\frac{(\gamma+k+\kappa)\lambda}{m+E}-Z\alpha\Bigr].
\end{align}
Form $\lambda a_k+(m+E)b_k$. The brackets contribute $\lambda(\gamma+k-\kappa)+Z\alpha(m-E)+\lambda(\gamma+k+\kappa)-Z\alpha(m+E)$, so
\begin{equation}
s_k=\frac{2\,[\lambda(\gamma+k)-Z\alpha E]}{k(k+2\gamma)}\;s_{k-1}.
\label{eq:srec}
\end{equation}
Suppose no $s_k$ vanishes. The ratio $k\,s_k/s_{k-1}$ tends to $2\lambda$, so beyond some $K$ it exceeds $\tfrac32\lambda$. From there on the terms of $\sum s_kr^k$ have one sign and are at least a fixed multiple of the terms of the series for $e^{3\lambda r/2}$. Then $\lambda G+(m+E)F=e^{-\lambda r}r^\gamma\sum s_kr^k$ grows at least as $e^{\lambda r/2}$ and the state cannot be normalised. So some $s_N$ vanishes, after which all $a_k,b_k$ with $k>N$ are zero and the state is normalisable.

If the first zero is at $N\ge1$, Eq.~\eqref{eq:srec} demands $\lambda(\gamma+N)=Z\alpha E$. This needs $E>0$, and squaring gives $(m^2-E^2)(\gamma+N)^2=(Z\alpha)^2E^2$, or
\begin{equation}
\frac Em=\frac{N+\gamma}{\sqrt{(N+\gamma)^2+(Z\alpha)^2}}=\frac{N+\gamma}{\sqrt{N^2+2N\gamma+\kappa^2}} .
\label{eq:somm}
\end{equation}
The case $N=0$ is separate: $s_0=\lambda Z\alpha+(m+E)(\gamma+\kappa)=0$ requires $\gamma+\kappa<0$ and so $\kappa<0$. Then $\lambda/(m+E)=(|\kappa|-\gamma)/Z\alpha$. Squaring, and using $(Z\alpha)^2=(|\kappa|-\gamma)(|\kappa|+\gamma)$, one finds $(m-E)/(m+E)=(|\kappa|-\gamma)/(|\kappa|+\gamma)$, so $E/m=\gamma/|\kappa|$. This is \eqref{eq:somm} at $N=0$. Set $n=N+|\kappa|$. The allowed values are $n\ge|\kappa|=l+1$ for $\kappa<0$ and $n\ge\kappa+1=l+1$ for $\kappa>0$, and the expansion below identifies $n$ as the principal quantum number. Equation \eqref{eq:somm} is the Sommerfeld formula. It shows $E\propto m$ directly, and \eqref{eq:theorem2} becomes
\begin{equation}
g_{n\kappa}=\frac{\kappa}{j(j+1)}\left[\frac{\kappa}{\sqrt{1+\bigl(Z\alpha/(n-|\kappa|+\gamma)\bigr)^2}}-\frac12\right].
\label{eq:gcoul}
\end{equation}

\paragraph{Q.} You assumed that the level is not degenerate with one of the same parity and different $j$. Is that so here? And what are the limiting forms?

\paragraph{A.} The energy depends only on $N+\gamma$. Write $\gamma=|\kappa|-\delta_{|\kappa|}$ with $\delta_{|\kappa|}=(Z\alpha)^2/(|\kappa|+\gamma)$. For $0<Z\alpha<1$ this lies between $0$ and $1$ and falls strictly as $|\kappa|$ grows. Two levels with different $|\kappa|$ could coincide only if the difference of their $\delta$ were an integer, and its magnitude lies strictly between $0$ and $1$. The only degeneracy is that of the pair $\pm\kappa$, which parity protects.

For $1s_{1/2}$, $\kappa=-1$, $N=0$, $E/m=\gamma$ and $j(j+1)=\tfrac34$, so
\begin{equation}
g_{1s}=\tfrac43\bigl(\gamma+\tfrac12\bigr)=\tfrac23\Bigl(1+2\sqrt{1-(Z\alpha)^2}\Bigr),
\end{equation}
the Breit formula. It runs from $2$ at $Z\alpha\to0$ to $\tfrac23$ at $Z\alpha\to1$. For the degenerate pair the term in $E/m$ is even in $\kappa$ and the other is odd, so $g_{n,-|\kappa|}-g_{n,|\kappa|}=|\kappa|/[j(j+1)]$ for every $Z$.

For small $Z\alpha$ put $y=Z\alpha/(N+\gamma)$, so $E/m=(1+y^2)^{-1/2}=1-\tfrac12y^2+\tfrac38y^4-\dots$. With $\gamma\simeq|\kappa|-(Z\alpha)^2/2|\kappa|$ one has $y^2\simeq(Z\alpha/n)^2[1+(Z\alpha)^2/(n|\kappa|)]$, and
\begin{equation}
\frac Em=1-\frac{(Z\alpha)^2}{2n^2}\Bigl[1+\frac{(Z\alpha)^2}{n^2}\Bigl(\frac n{|\kappa|}-\frac34\Bigr)+\dots\Bigr].
\label{eq:Eexp}
\end{equation}
The first term is the Bohr energy. Since $g-g_L=\kappa^2(E/m-1)/[j(j+1)]$,
\begin{equation}
g=\frac{2\kappa}{2\kappa+1}-\frac{\kappa^2(Z\alpha)^2}{2n^2\,j(j+1)}+O\bigl((Z\alpha)^4\bigr),
\label{eq:gexp}
\end{equation}
and the next term is smaller than the one shown by the factor $(Z\alpha/n)^2(n/|\kappa|-\tfrac34)$.

The formula has been proved for a static, local, central $V(r)$ that multiplies the unit matrix, its limits have been shown, and $g$ in the point Coulomb field has been found in closed form. It remains to work out numbers for hydrogen-like thorium, with a point and an extended nucleus, and to test the formula in a potential far from Coulomb.
